# Logarithmic meniscus height at a thin seed neck

A vertical crystal neck of radius $R$ holds up a meniscus whose upper edge stands at a height $h$ above the level melt. The surface tension $\gamma$, the melt density $\rho_l$ and the gravitational acceleration $g$ define the capillary length $l$ and a dimensionless radius $\varepsilon$:

$$l=\sqrt{\frac{\gamma}{\rho_l g}},\qquad \varepsilon=\frac{R}{l}.$$

The comments below derive the height of a thin neck's meniscus,

$$h_0=R\cos\alpha\left[\ln\frac{4l}{R(1+\sin\alpha)}-\gamma_E\right],\tag{1}$$

in the sense that $(h-h_0)/R\to0$ as $\varepsilon\to0$ at fixed $\alpha$. Here $\alpha$ is the angle between the liquid surface and the vertical at the neck, and $\gamma_E$ = 0.5772 is Euler's constant. Comments 1 to 8 obtain (1) by matched asymptotics. Comments 9 to 11 prove the limit and bound $h$ at finite $\varepsilon$.

### 1. What is assumed, and how the angles are counted

- The melt is at rest, with uniform density and uniform surface tension. The gas above it has a uniform pressure $p_0$.
- The free surface is axisymmetric and is a smooth graph $z(r)$ for $r\ge R$, with $z$ counted upward. The melt is laterally unbounded, and $z\to0$ as $r\to\infty$.
- The surface ends on the triple line, the circle $r=R$, $z=h$ where crystal, melt and gas meet. The shape of the growth front inside this circle does not enter.
- From the triple line the surface runs downward and outward at the angle $\alpha$ to the vertical, with $0<\alpha<\pi/2$.

Let $\varphi(r)$ be the angle by which the surface dips below the horizontal, so that $z'=-\tan\varphi$, with a prime for $d/dr$. At the neck $\varphi=\pi/2-\alpha$. It is convenient to define two lengths,

$$q(r)=r\sin\varphi,\qquad b=q(R)=R\cos\alpha .$$

The product $2\pi\gamma q$ is the upward pull that surface tension exerts, across the circle of radius $r$, on the surface outside that circle.

### 2. Where the sign of the shape equation comes from

Far from the neck the surface is flat, so the liquid pressure at the level $z=0$ is $p_0$. By hydrostatics the pressure just beneath the raised surface is $p_0-\rho_l gz$.

Take the ring of surface between $r$ and $r+dr$. Its horizontal projection has the area $2\pi r\,dr$, so the pressure difference pushes it down with the force $\rho_l gz\,2\pi r\,dr$. Surface tension pulls its inner edge up with $2\pi\gamma q(r)$ and its outer edge down with $2\pi\gamma q(r+dr)$. Equilibrium requires $-\gamma q'=\rho_l g\,rz$, or

$$q'=-\frac{rz}{l^2}.\tag{2}$$

Inserting $\sin\varphi=-z'/\sqrt{1+z'^2}$ turns this into the Young–Laplace equation with its two principal curvatures:

$$\frac{z''}{(1+z'^2)^{3/2}}+\frac{z'}{r\sqrt{1+z'^2}}=\frac{z}{l^2}.\tag{3}$$

The equation is of second order, and its two conditions are the angle at the neck and the decay at infinity. The height $h=z(R)$ is therefore an outcome of the solution.

### 3. Why the surface descends without overshoot

At a point where $z'=0$, equation (3) reads $z''=z/l^2$. This excludes a minimum with $z<0$ and a maximum with $z>0$ at any $r>R$.

The surface starts downward and tends to zero. If it became negative anywhere, it would pass through a negative minimum, so $z\ge0$. If it rose anywhere, it would have to pass through a positive maximum before returning to zero, so $z'\le0$. Hence $0\le z\le h$ and $q\ge0$.

Integrating (2) outward from the neck, and using these limits on $z$, gives

$$0\le b-q(r)\le\frac{h\,(r^2-R^2)}{2l^2}.\tag{4}$$

The pull $q$ thus decreases outward from $b$, and (4) limits how fast it can do so.

### 4. Why gravity drops out near the neck

Measure distance in neck radii, $s=r/R$. Inequality (4) becomes

$$0\le\frac{b-q}{R}\le\frac{h}{2R}\,\varepsilon^2(s^2-1).$$

At fixed $s$ the right side vanishes as $\varepsilon\to0$, provided that $\varepsilon^2h/R\to0$. Comment 10 proves this proviso. In the inner region, then, $q=b$: the two curvatures in (3) cancel each other, and the surface is a catenoid.

With $\sin\varphi=b/r$ the slope is

$$z'=-\frac{b}{\sqrt{r^2-b^2}} .$$

An antiderivative of $1/\sqrt{r^2-b^2}$ is $\ln\left(r+\sqrt{r^2-b^2}\right)$. At the lower limit $\sqrt{R^2-b^2}=R\sin\alpha$, and so

$$z_{\rm in}(r)=h-b\ln\frac{r+\sqrt{r^2-b^2}}{R(1+\sin\alpha)}.\tag{5}$$

This lower limit is the origin of the factor $1+\sin\alpha$ in (1). For $r\gg R$ the numerator tends to $2r$, which leaves

$$z_{\rm in}\simeq h-b\ln\frac{2r}{R(1+\sin\alpha)}.\tag{6}$$

Expression (6) falls without limit as $r$ grows. No choice of $h$ lets the catenoid reach a level melt, so the inner problem leaves $h$ undetermined. Gravity has to be restored at large $r$ to fix it.

### 5. Why the equation becomes linear far from the neck

By (4), $\sin\varphi\le b/r\le R/r$. For $r\gg R$ the slope is therefore small, and $\tan\varphi$ differs from $\sin\varphi$ by a relative amount of order $R^2/r^2$ at most. Replacing one by the other gives $q=-rz'$, and (2) becomes

$$(rz')'=\frac{rz}{l^2}.$$

In the variable $x=r/l$ this is the modified Bessel equation of order zero, with the solutions $I_0(x)$ and $K_0(x)$. The function $I_0$ grows without limit, so the condition at infinity removes it:

$$z_{\rm out}(r)=A\,K_0(r/l).\tag{7}$$

The amplitude $A$ cannot be taken from the slope at the neck, because the small-slope premise was made for $r\gg R$. The inner and outer solutions thus carry one unknown each, $h$ and $A$.

### 6. Where Euler's constant enters

Start from the integral representation of $K_0$ and substitute $u=\tfrac12xe^t$. Then $dt=du/u$ and $x\cosh t=u+x^2/(4u)$, so

$$K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt=\int_{x/2}^\infty e^{-u}\,e^{-x^2/(4u)}\,\frac{du}{u}.$$

Since $0\le1-e^{-y}\le y$ for $y\ge0$, replacing the second exponential by one raises the integral by at most

$$\int_{x/2}^\infty\frac{x^2}{4u^2}\,du=\frac x2,$$

which vanishes with $x$. Integrate what remains by parts:

$$\int_{x/2}^\infty e^{-u}\,\frac{du}{u}=-e^{-x/2}\ln\frac x2+\int_{x/2}^\infty e^{-u}\ln u\,du .$$

As $x\to0$ the last integral tends to $\int_0^\infty e^{-u}\ln u\,du=-\gamma_E$, which is Euler's integral for the constant. Therefore

$$K_0(x)=\ln\frac2x-\gamma_E+o(1),\tag{8}$$

where $o(1)$ denotes a term that vanishes in the limit. For $r\ll l$ the outer solution is accordingly

$$z_{\rm out}\simeq A\left[\ln\frac{2l}{r}-\gamma_E\right].\tag{9}$$

### 7. How one matching fixes two unknowns

Form (6) needs $r\gg R$, and form (9) needs $r\ll l$. Both demands are met around $r=\sqrt{Rl}$, where $R/r$ and $r/l$ each equal $\sqrt\varepsilon$. The premise $R\ll l$ serves to open this overlap.

In the overlap the two forms describe the same surface, so they must agree as functions of $r$:

$$h-b\ln\frac{2r}{R(1+\sin\alpha)}=A\left[\ln\frac{2l}{r}-\gamma_E\right].$$

Each side is a constant plus a multiple of $\ln r$. Equating the coefficients of $\ln r$ gives

$$A=b=R\cos\alpha .$$

With this amplitude the two logarithms combine, and $r$ cancels:

$$h=b\left[\ln\frac{2r}{R(1+\sin\alpha)}+\ln\frac{2l}{r}-\gamma_E\right]=b\left[\ln\frac{4l}{R(1+\sin\alpha)}-\gamma_E\right].$$

This is (1). Its factor 4 is the product of a 2 from the far form of the catenoid and a 2 from the near form of $K_0$. The factor belongs to the definition of $l$ adopted here: in terms of the length $a=\sqrt{2\gamma/(\rho_l g)}$, the numerator $4l$ reads $2\sqrt2\,a$.

At fixed $l$ and $\alpha$, the height (1) tends to zero with $R$, while the ratio $h_0/R$ grows as $\ln(1/\varepsilon)$.

### 8. Why the amplitude is a force

With $K_1=-dK_0/dx$, define

$$P(x)=xK_1(x).$$

The Bessel equation states that $dP/dx=-xK_0$, and $P$ vanishes at infinity. Thus $P(x)$ is the integral of $xK_0$ from $x$ to infinity. Its value at the origin follows from the representation in comment 6, on integrating over $x$ first:

$$P(0)=\int_0^\infty xK_0(x)\,dx=\int_0^\infty\frac{dt}{\cosh^2t}=1 .$$

So $P$ decreases from 1 to 0, and (8) shows that $1-P(x)$ is of order $x^2\ln(1/x)$ for small $x$.

For the outer solution, $q=-rz'=A\,P(r/l)$, which tends to $A$ for $r\ll l$. For the inner solution $q=b$. The condition $A=b$ therefore says that the vertical pull applied at the triple line passes undiminished through the catenoid to the outer meniscus.

There it carries the weight of the raised liquid. Integrate (2) over all $r\ge R$, with $q\to0$ at infinity, as comment 11 confirms for the nonlinear equation. The volume raised outside the neck is

$$V=\int_R^\infty2\pi rz\,dr=2\pi l^2R\cos\alpha ,\tag{10}$$

and its weight $\rho_l gV$ equals the pull $2\pi\gamma R\cos\alpha$.

### 9. An identity that needs no overlap

The matching can be checked against a relation that follows from (2) without any expansion. Differentiate the combination $qK_0-zP$, with both Bessel functions taken at $r/l$:

$$\frac{d}{dr}\left(qK_0-zP\right)=K_0\left(q'+\frac{rz}{l^2}\right)-\frac{qK_1}{l}-z'P .$$

The first term vanishes by (2). In the second, $qK_1/l=P\sin\varphi$, and in the third, $-z'=\tan\varphi$. The derivative is thus $P\,F(\sin\varphi)$, where

$$F(\sigma)=\frac{\sigma}{\sqrt{1-\sigma^2}}-\sigma ,$$

so that $F(\sin\varphi)=\tan\varphi-\sin\varphi$. On $0\le\sigma<1$ this function is non-negative and increasing, because $F(0)=0$ and $dF/d\sigma=(1-\sigma^2)^{-3/2}-1\ge0$.

Integrate from $r$ to infinity. The boundary term at infinity vanishes, since $q$ and $z$ are bounded while $K_0$ and $P$ decay. This leaves

$$zP-qK_0=\int_r^\infty P\,F(\sin\varphi)\,d\tilde r\ \ge0,\tag{11}$$

with the integrand taken at the running radius $\tilde r$. At $r=R$, and in the variable $s$, this becomes

$$\frac hR=\frac{\cos\alpha\,K_0(\varepsilon)+J}{P(\varepsilon)},\qquad J=\int_1^\infty P(\varepsilon s)\,F(\sin\varphi)\,ds .\tag{12}$$

Equation (12) holds for every $\varepsilon$. A theory linearised all the way to the neck would set $\tan\varphi=\sin\varphi$ and so lose $J$. The integral $J$ is therefore the contribution of finite slope to the height.

### 10. Why the constant beside the logarithm is right

Since $P\le1$ and $\sin\varphi\le\cos\alpha/s$, the integrand of $J$ is at most $F(\cos\alpha/s)$. This bound does not depend on $\varepsilon$, and the antiderivative of comment 4 gives its integral:

$$\int_1^\infty F\!\left(\frac{\cos\alpha}{s}\right)ds=\cos\alpha\left[\ln\frac{s+\sqrt{s^2-\cos^2\alpha}}{s}\right]_1^\infty=\cos\alpha\,\ln\frac{2}{1+\sin\alpha}.\tag{13}$$

So $J$ is bounded. By (12) and (8), $h/R$ then grows no faster than $\ln(1/\varepsilon)$, and $\varepsilon^2h/R\to0$. This is the proviso of comment 4.

It follows from (4) that $\sin\varphi\to\cos\alpha/s$ at each fixed $s$, while $P(\varepsilon s)\to1$. The integrand of $J$ thus converges pointwise to its own integrable bound. By the dominated convergence theorem, $J$ tends to the value (13).

Finally, replacing the denominator $P(\varepsilon)$ in (12) by one changes $h/R$ by a term of order $\varepsilon^2\ln^2(1/\varepsilon)$, which vanishes. With (8),

$$\frac hR=\cos\alpha\left[\left(\ln\frac2\varepsilon-\gamma_E\right)+\ln\frac{2}{1+\sin\alpha}\right]+o(1).\tag{14}$$

This proves (1) under the premises of comment 1. It also splits the height into a small-slope part, in round brackets, and a finite-slope part that depends on the angle and not on $\varepsilon$.

### 11. How to bound the height at a finite radius

Because $F$ is increasing, any bounds on $\sin\varphi$ give bounds on $J$, and through (12) on $h$.

For the upper bound, use (2) and $dP/dx=-xK_0$ to differentiate $q/P$:

$$\frac{d}{dr}\frac qP=-\frac{r\,(zP-qK_0)}{l^2P^2}\le0 .$$

The sign follows from (11). Hence $q\le b\,P(r/l)/P(\varepsilon)$, which also shows that $q\to0$ at infinity. Dividing by $r$ gives

$$\sin\varphi\le\sigma_+(s)=\cos\alpha\,\frac{K_1(\varepsilon s)}{K_1(\varepsilon)} .$$

Inserting $\sigma_+$ in (12) yields a height $h_+\ge h$. For the lower bound, replace $h$ by $h_+$ in (4), which keeps that inequality true, and recall that $q\ge0$:

$$\sin\varphi\ge\sigma_-(s)=\max\left\{0,\ \frac1s\left[\cos\alpha-\frac{h_+}{2R}\,\varepsilon^2(s^2-1)\right]\right\}.$$

The height of the nonlinear meniscus then obeys $h_-\le h\le h_+$, where

$$h_\pm=R\,\frac{\cos\alpha\,K_0(\varepsilon)+J_\pm}{P(\varepsilon)},\qquad J_\pm=\int_1^\infty P(\varepsilon s)\,F(\sigma_\pm)\,ds .\tag{15}$$

Both integrals contain known functions, and $h_+$ is evaluated first. Together they bracket the error of (1) at any given $\varepsilon$.

### 12. Which angle a growing neck presents

The statics treats $\alpha$ as given. To connect it with growth, add the premise that new solid surface forms at a fixed growth angle $\alpha_g$ to the liquid surface. The flank of the crystal, followed downward, then leans outward from the vertical by $\alpha-\alpha_g$. A neck of constant radius has $\alpha=\alpha_g$.

Write $\Lambda$ for the square bracket in (1). Differentiating at fixed $R$, and using $\cos^2\alpha/(1+\sin\alpha)=1-\sin\alpha$, gives

$$\frac{\partial h_0}{\partial\alpha}=-R\left(\Lambda\sin\alpha+1-\sin\alpha\right).\tag{16}$$

This is negative whenever $\Lambda>0$. According to (1), a triple line raised above its steady height therefore has $\alpha<\alpha_g$, and the neck narrows. A lowered one has $\alpha>\alpha_g$, and the neck widens.

### 13. Numerical illustration: a Dash neck

Take a silicon Dash neck, the thin cylinder pulled beneath the seed, with a constant diameter of 3 mm, and let $g$ = 9.81 m/s². Represent the melt by a model liquid with an assumed surface tension of 0.75 N/m, an assumed density of 2500 kg/m³ and an assumed growth angle of 10°. The results are those of this model.

| Quantity | Value |
|---|---|
| Neck radius $R$ | 1.50 mm |
| Capillary length $l$ | 5.53 mm |
| $\varepsilon=R/l$ | 0.271 |
| Amplitude $b=R\cos\alpha$ | 1.48 mm |
| Small-slope part $\ln(2/\varepsilon)-\gamma_E$ | 1.421 |
| Finite-slope part $\ln[2/(1+\sin\alpha)]$ | 0.533 |
| Their sum $\Lambda$ | 1.954 |

Formula (1) gives $h_0=b\Lambda$ = **2.89 mm**, of which the finite-slope part supplies 0.787 mm. By (16), $h_0$ falls by 0.031 mm per degree of increase in $\alpha$. By (10), the meniscus holds 284 mm³ of melt above the level surface outside the neck.

For the bounds (15), the Bessel functions are $K_0(\varepsilon)$ = 1.465 and $P(\varepsilon)$ = 0.9284. Numerical integration gives $J_+$ = 0.383 and then $J_-$ = 0.355. The height of the nonlinear model meniscus therefore lies between 2.91 mm and 2.95 mm. Both bounds exceed $h_0$: for this neck the logarithmic formula falls short of the model's height by at least 0.68% and at most 2.2%.